**Decay of matrix functions with graph distance**

For a Hermitian matrix $H$ with spectrum in $[a,b]$, the program tests $|f(H)_{ij}|\le K\chi^{-d}$ with $K=2M\chi/(\chi-1)$. Here $d$ is the graph distance, $\chi>1$ fixes an ellipse with foci $a,b$ in which $f$ is analytic, and $M$ bounds $|f|$ there. The program asserts the coefficient and Bernstein bounds for a Fermi function, and the vanishing of Chebyshev matrix polynomials beyond their degree on an irregular graph. It compares the entry bound with diagonalization for exponential, inverse and Fermi functions on that graph, and for the Fermi function on disordered chains of 100 to 800 sites. One pair of constants covers all these chains, though it overestimates the largest entries by about three to five orders of magnitude at distances 20 to 60. A cutoff distance of 44 guarantees a norm error below $10^{-3}$, while 16 is enough for the sample studied. A clean ring reproduces the decay rate set by the nearest pole of the Fermi function. Two further assertions show, for the clean ring, algebraic decay at zero temperature and entries above the fixed bound when the hopping is ten times larger.

## Check in Python

```python
"""Exponential decay of the entries of a function of a sparse Hermitian matrix.

Result under test: if the spectrum of H lies in [a, b] and f is analytic with
|f| <= M inside the ellipse with foci a, b and semi-axes h(chi +- 1/chi)/2,
h = (b - a)/2, then
    |f(H)_ij| <= K chi**(-d),   K = 2 M chi/(chi - 1),
where d is the graph distance between i and j in the graph of H.
For the Fermi function, chi = exp(asinh(theta kT/h)) with pi/2 <= theta < pi
allows M = 1/sin(theta) for every real chemical potential mu.
Energies are in units of the hopping strength t.
"""
import numpy as np
from numpy.polynomial.chebyshev import chebval
from scipy.sparse.csgraph import shortest_path


def fermi(energy, mu, kT):
    return 1.0 / (1.0 + np.exp((energy - mu) / kT))


def matrix_function(H, func):
    energies, vectors = np.linalg.eigh(H)
    return (vectors * func(energies)) @ vectors.conj().T


def gershgorin(H):
    diagonal = np.diag(H).real
    radius = np.abs(H).sum(axis=1) - np.abs(diagonal)
    return (diagonal - radius).min(), (diagonal + radius).max()


def ellipse_maximum(func, center, half, chi):
    """Largest |func| on the ellipse, by dense sampling of its boundary."""
    w = chi * np.exp(1j * np.linspace(0, 2 * np.pi, 20001))
    return np.abs(func(center + half * (w + 1 / w) / 2)).max()


def prefactor(M, chi):
    return 2 * M * chi / (chi - 1)


def fermi_constants(theta, kT, half):
    chi = np.exp(np.arcsinh(theta * kT / half))
    return chi, prefactor(1 / np.sin(theta), chi)


def ring(n, hopping):
    H = np.zeros((n, n))
    sites = np.arange(n)
    H[sites, (sites + 1) % n] = -hopping
    H[(sites + 1) % n, sites] = -hopping
    return H


rng = np.random.default_rng(7)
kT, mu, disorder = 0.25, 0.3, 0.5
site_energies = rng.uniform(-disorder, disorder, 800)


def chain(n):
    return (np.diag(site_energies[:n]) - np.diag(np.ones(n - 1), 1)
            - np.diag(np.ones(n - 1), -1))


half = 2.0 + disorder          # size-independent interval [-half, half]
theta = 0.9 * np.pi
chi, K = fermi_constants(theta, kT, half)
print(f"kT = {kT} t, mu = {mu} t, site energies within +-{disorder} t")
print(f"spectral interval: -{half} t to {half} t")
print(f"theta/pi = {theta/np.pi:.2f}, theta*kT/h = {theta*kT/half:.5f}")
print(f"chi = {chi:.5f}, ln chi = {np.log(chi):.5f} per bond")
print(f"M bound 1/sin(theta) = {1/np.sin(theta):.4f}, K = {K:.3f}")

# The strip estimate of M, against sampling on the ellipse
for angle in np.pi * np.array([0.5, 0.7, 0.9, 0.98]):
    chi_angle, _ = fermi_constants(angle, kT, half)
    for level in (-2.0, 0.0, 0.3, 1.0, 3.0):
        sampled = ellipse_maximum(lambda e: fermi(e, level, kT),
                                  0.0, half, chi_angle)
        assert sampled <= (1 + 1e-10) / np.sin(angle)
M_sampled = ellipse_maximum(lambda e: fermi(e, mu, kT), 0.0, half, chi)
print(f"sampled maximum of |f| on the ellipse = {M_sampled:.4f}")

# Chebyshev coefficients by quadrature; coefficient and Bernstein bounds
nodes = (np.arange(600) + 0.5) * np.pi / 600
values = fermi(half * np.cos(nodes), mu, kT)
coeff = np.array([2 * np.mean(values * np.cos(k * nodes)) for k in range(151)])
orders = np.arange(1, 81)
assert np.all(np.abs(coeff[orders]) <= 2 * M_sampled * chi**(-orders) + 1e-14)
series = coeff.copy()
series[0] /= 2
x = np.linspace(-1, 1, 4001)
for m in range(0, 61, 5):
    error = np.abs(fermi(half * x, mu, kT) - chebval(x, series[:m + 1])).max()
    bernstein = 2 * M_sampled * chi**(-m) / (chi - 1)
    assert error <= bernstein + 1e-13
    if m in (20, 40):
        print(f"degree {m}: series error {error:.3e}, bound {bernstein:.3e}")

# Irregular graph with complex hoppings: a ring with shortcuts
n_graph = 60
G = np.zeros((n_graph, n_graph), dtype=complex)
edges = [(i, (i + 1) % n_graph) for i in range(n_graph)]
edges += [(3, 21), (10, 44), (30, 52)]
for i, j in edges:
    G[i, j] = rng.uniform(0.5, 1.0) * np.exp(2j * np.pi * rng.random())
    G[j, i] = np.conj(G[i, j])
distance = shortest_path((np.abs(G) > 0).astype(float), unweighted=True)
distance = distance.astype(int)
G += np.diag(rng.uniform(-0.5, 0.5, n_graph))
low, high = gershgorin(G)
center_g, half_g = (low + high) / 2, (high - low) / 2
spectrum = np.linalg.eigvalsh(G)
assert low <= spectrum[0] and spectrum[-1] <= high
X = (G - center_g * np.eye(n_graph)) / half_g
previous, current = np.eye(n_graph, dtype=complex), X.copy()
for k in range(1, distance.max() + 1):
    assert np.all(current[distance > k] == 0)
    assert np.abs(current).max() <= 1 + 1e-12
    previous, current = current, 2 * X @ current - previous
print(f"irregular graph: {n_graph} sites, largest distance {distance.max()}")
chi_fermi_g, _ = fermi_constants(theta, kT, half_g)
pole = center_g - 1.2 * half_g
cases = [("exp(-E/t)", lambda e: np.exp(-e), 4.0),
         ("inverse t/(E-E0)", lambda e: 1 / (e - pole), 1.5),
         ("Fermi", lambda e: fermi(e, mu, kT), chi_fermi_g)]
for name, func, chi_case in cases:
    M_case = ellipse_maximum(func, center_g, half_g, chi_case)
    bound = prefactor(M_case, chi_case) * chi_case**(-distance.astype(float))
    entries = np.abs(matrix_function(G, func))
    assert np.all(entries <= bound + 1e-13 * M_case)
    print(f"  {name}: chi = {chi_case:.4f}, "
          f"largest entry/bound = {(entries/bound).max():.4f}")

# Disordered chains of growing length: one bound for all
probe = (20, 40, 60)
thetas = np.linspace(0.5, 0.9999, 5000) * np.pi
chi_grid, K_grid = fermi_constants(thetas, kT, half)
density = {}
print("largest |f(H)_ij| at distances 20, 40, 60:")
for n in (100, 200, 400, 800):
    H = chain(n)
    lowest, highest = gershgorin(H)
    assert -half <= lowest and highest <= half
    P = density[n] = matrix_function(H, lambda e: fermi(e, mu, kT))
    largest = np.array([np.abs(np.diagonal(P, d)).max() for d in range(n)])
    all_d = np.arange(n)
    assert np.all(largest <= K * chi**(-all_d.astype(float)) + 1e-13)
    for d in probe:
        assert largest[d] <= (K_grid * chi_grid**(-float(d))).min()
    print(f"  n = {n}: " + ", ".join(f"{largest[d]:.3e}" for d in probe))
print("  bound, theta fixed: "
      + ", ".join(f"{K * chi**(-float(d)):.3e}" for d in probe))
best = [np.argmin(K_grid * chi_grid**(-float(d))) for d in probe]
print("  bound, theta optimized: " + ", ".join(
    f"{K_grid[b] * chi_grid[b]**(-float(d)):.3e}" for b, d in zip(best, probe)))
print("  optimal theta/pi: "
      + ", ".join(f"{thetas[b]/np.pi:.4f}" for b in best))

# An entry at distance d is built only from Chebyshev terms of order >= d
X = chain(100) / half
previous, current = np.eye(100), X.copy()
tail = 0.0
for k in range(1, 151):
    if k >= 20:
        tail += coeff[k] * current[40, 60]
    previous, current = current, 2 * X @ current - previous
assert abs(tail - density[100][40, 60]) < 1e-12
print(f"entry (40,60), n = 100: tail sum {tail:.6e}, "
      f"diagonalization {density[100][40, 60]:.6e}")

# Truncation at a distance that does not depend on the chain length
tolerance = 1e-3


def truncation_error(P, m):
    rest = P - np.triu(np.tril(P, m), -m)
    return np.abs(np.linalg.eigvalsh((rest + rest.T) / 2)).max()


m_safe = int(np.ceil(np.log(2 * K / ((chi - 1) * tolerance)) / np.log(chi)))
print(f"norm tolerance {tolerance:.0e}: guaranteed cutoff distance {m_safe}")
for n in (200, 400, 800):
    for m in (10, 20, m_safe):
        limit = 2 * K * chi**(-float(m)) / (chi - 1)
        assert truncation_error(density[n], m) <= limit + 1e-13
    assert truncation_error(density[n], m_safe) <= tolerance
    needed = next(m for m in range(n)
                  if truncation_error(density[n], m) <= tolerance)
    print(f"  n = {n}: cutoff distance actually needed {needed}")
print(f"  kept fraction for n = 800 at guaranteed cutoff: "
      f"{(800*(2*m_safe+1) - m_safe*(m_safe+1))/800**2:.4f}")

# Clean ring: the exponent set by the nearest pole is attained
n_ring, half_clean = 402, 2.0
clean = matrix_function(ring(n_ring, 1.0), lambda e: fermi(e, 0.0, kT))
y = np.pi * kT / half_clean
chi_pole = np.exp(np.arcsinh(y))
print(f"clean ring, {n_ring} sites, mu = 0: y = {y:.5f}, "
      f"chi_p = {chi_pole:.5f}")
for d in (11, 21, 31):
    predicted = 2 * kT / half_clean / np.sqrt(1 + y**2) * chi_pole**(-d)
    actual = abs(clean[0, d])
    assert abs(actual / predicted - 1) < (1e-2 if d == 11 else 1e-4)
    print(f"  d = {d}: |entry| = {actual:.6e}, pole formula {predicted:.6e}")
rate = np.log(abs(clean[0, 31] / clean[0, 33])) / 2
assert abs(rate - np.log(chi_pole)) < 1e-6
print(f"  decay rate {rate:.6f}, ln chi_p = {np.log(chi_pole):.6f} per bond")

# Zero temperature: on the clean ring a mid-band step decays algebraically
step = matrix_function(ring(n_ring, 1.0), lambda e: (e < 0).astype(float))
for d in (11, 21):
    assert abs(abs(step[0, d]) * np.pi * d - 1) < 0.01
    print(f"  T = 0, d = {d}: |entry| = {abs(step[0, d]):.6f}, "
          f"1/(pi d) = {1/(np.pi*d):.6f}")

# Clean ring with tenfold hopping: the spectrum leaves the interval assumed
# for the fixed constants, and an entry exceeds their bound
wide = matrix_function(ring(n_ring, 10.0), lambda e: fermi(e, 0.0, kT))
fixed_bound = K * chi**(-41.0)
assert abs(wide[0, 41]) > fixed_bound
print(f"hopping 10 t, d = 41: |entry| = {abs(wide[0, 41]):.3e} exceeds "
      f"the old bound {fixed_bound:.3e}")

print("all assertions hold")
```

It prints:

```
kT = 0.25 t, mu = 0.3 t, site energies within +-0.5 t
spectral interval: -2.5 t to 2.5 t
theta/pi = 0.90, theta*kT/h = 0.28274
chi = 1.32195, ln chi = 0.27911 per bond
M bound 1/sin(theta) = 3.2361, K = 26.575
sampled maximum of |f| on the ellipse = 3.0753
degree 20: series error 1.076e-03, bound 7.192e-02
degree 40: series error 1.734e-06, bound 2.708e-04
irregular graph: 60 sites, largest distance 17
  exp(-E/t): chi = 4.0000, largest entry/bound = 0.0117
  inverse t/(E-E0): chi = 1.5000, largest entry/bound = 0.0232
  Fermi: chi = 1.2775, largest entry/bound = 0.0258
largest |f(H)_ij| at distances 20, 40, 60:
  n = 100: 1.039e-04, 3.131e-08, 1.076e-11
  n = 200: 1.039e-04, 3.473e-08, 1.380e-11
  n = 400: 1.039e-04, 4.405e-08, 1.372e-11
  n = 800: 1.039e-04, 4.069e-08, 1.405e-11
  bound, theta fixed: 1.000e-01, 3.766e-04, 1.418e-06
  bound, theta optimized: 9.603e-02, 3.602e-04, 1.082e-06
  optimal theta/pi: 0.8665, 0.9244, 0.9477
entry (40,60), n = 100: tail sum 5.990094e-05, diagonalization 5.990094e-05
norm tolerance 1e-03: guaranteed cutoff distance 44
  n = 200: cutoff distance actually needed 16
  n = 400: cutoff distance actually needed 16
  n = 800: cutoff distance actually needed 16
  kept fraction for n = 800 at guaranteed cutoff: 0.1082
clean ring, 402 sites, mu = 0: y = 0.39270, chi_p = 1.46704
  d = 11: |entry| = 3.437685e-03, pole formula 3.435020e-03
  d = 21: |entry| = 7.438831e-05, pole formula 7.438819e-05
  d = 31: |entry| = 1.610938e-06, pole formula 1.610938e-06
  decay rate 0.383248, ln chi_p = 0.383248 per bond
  T = 0, d = 11: |entry| = 0.028973, 1/(pi d) = 0.028937
  T = 0, d = 21: |entry| = 0.015226, 1/(pi d) = 0.015158
hopping 10 t, d = 41: |entry| = 5.204e-03 exceeds the old bound 2.849e-04
all assertions hold
```
